**Numerical test of the ideal swing with body tied to gate**

The program tests the result \(S=dV_G/d\log_{10}I_D=\phi_t\ln10\), where \(V_G\) is the gate voltage, \(I_D\) the drain current and \(\phi_t=kT/q\), for a long-channel transistor in weak inversion with its body tied to its gate. It solves the surface potential with holes and electrons included, integrates the sheet charge and current by quadrature, and differentiates the current numerically. It asserts the ideal swing, the absolute current law, the formula for partial tying, the slope identity beyond weak inversion and the leading inversion-charge correction. It also asserts that the swing stays above the ideal value at five gate voltages, that the surface field is nearly frozen, and that traps act as derived. A separate finite-difference Poisson solution checks the sheet charge for uniform doping and the ideal swing for non-uniform doping. At 300 K and zero gate voltage the output shows 59.53 mV/decade for the tied body, against an ideal 59.53, and 78.5 for the grounded body. The sizes of body current, leakage, tunnelling, confinement and short-channel coupling are printed as estimates and are not asserted.

## Program and output

```python
"""
Result under test: a long n-channel MOS transistor whose body is tied to its
gate has, in weak inversion, the swing S = dVG/dlog10(ID) = phi_t*ln(10).

Symbols (lengths in cm, charge in C, potentials in V):
  phi_t  thermal voltage kT/q          psi  band bending from the neutral body
  u      channel electron quasi-Fermi potential minus body potential
  vgb    gate-body voltage             vfb  flat-band voltage
  Q      magnitude of electron sheet charge (excess over the neutral body)
  c_ox, c_d, c_it  oxide, depletion and interface-trap capacitance per area
  kappa  fraction of a gate-voltage step that reaches the body
The reference side keeps holes and electrons in Poisson's equation and
integrates charge and current numerically.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
eps_si = 11.7 * const.epsilon_0 / 100
eps_ox = 3.9 * const.epsilon_0 / 100
LN10 = np.log(10.0)

# Rough typical values for a partially depleted silicon-on-insulator device
N_A = 3e17            # body doping, cm^-3
T_OX = 5e-7           # oxide thickness
T_SI = 150e-7         # silicon film thickness
LENGTH, WIDTH = 1e-4, 10e-4
MU_N, MU_P = 400.0, 200.0   # mobilities, cm^2/Vs
GAP, NI_300 = 1.12, 1e10    # band gap in eV, intrinsic density at 300 K
V_DS = 0.5
D_IT = 1e11           # trap density, cm^-2 eV^-1
TAU = 1e-8            # carrier lifetime, s
N_C = 2.8e19          # conduction-band density of states, cm^-3
c_ox = eps_ox / T_OX

nodes, weights = np.polynomial.legendre.leggauss(80)
nodes, weights = (nodes + 1) / 2, weights / 2


class Device:
    def __init__(self, temperature=300.0, d_it=0.0, traps_follow="electrons"):
        self.phi_t = const.k * temperature / q
        arg = GAP * q / (2 * const.k) * (1 / 300.0 - 1 / temperature)
        self.n_i = NI_300 * (temperature / 300.0) ** 1.5 * np.exp(arg)
        self.phi_f = self.phi_t * np.log(N_A / self.n_i)
        self.vfb = -(GAP / 2 + self.phi_f)      # n+ polysilicon gate
        self.q_unit = np.sqrt(2 * q * eps_si * N_A * self.phi_t)
        self.ratio = (self.n_i / N_A) ** 2
        self.d_it, self.traps_follow = d_it, traps_follow

    def field_squared(self, y, u):
        """Squared field in units of (q_unit/eps_si)^2, with y = psi/phi_t."""
        electrons = self.ratio * np.exp(-u / self.phi_t)
        return np.expm1(-y) + y + electrons * (np.expm1(y) - y)

    def trap_charge(self, psi, u):
        """Uniform traps across the gap, neutral when filled to midgap."""
        if self.d_it == 0.0:
            return 0.0
        level = psi - self.phi_f
        if self.traps_follow == "electrons":
            level -= u
        upper = np.logaddexp(0, (level + GAP / 2) / self.phi_t)
        lower = np.logaddexp(0, (level - GAP / 2) / self.phi_t)
        return -q * self.d_it * (self.phi_t * (upper - lower) - GAP / 2)

    def surface_potential(self, vgb, u):
        def balance(psi):
            silicon = self.q_unit * np.sqrt(
                self.field_squared(psi / self.phi_t, u))
            return (c_ox * (vgb - self.vfb - psi) + self.trap_charge(psi, u)
                    - silicon) / c_ox
        return brentq(balance, 1e-3, 1.6, xtol=1e-15, rtol=1e-14)

    def sheet_charge(self, vgb, u, electrons_in_poisson=True):
        u_field = u if electrons_in_poisson else 10.0
        top = self.surface_potential(vgb, u_field) / self.phi_t
        y = top * nodes
        field = self.q_unit / eps_si * np.sqrt(self.field_squared(y, u_field))
        density = N_A * self.ratio * np.exp(-u / self.phi_t) * np.expm1(y)
        return q * self.phi_t * top * np.sum(weights * density / field)

    def current(self, vg, vb, vds=V_DS):
        charge = [self.sheet_charge(vg - vb, v - vb) for v in vds * nodes]
        return MU_N * WIDTH / LENGTH * vds * np.dot(weights, charge)

    def swing(self, vg, kappa=1.0, vb_offset=0.0, step=1e-3):
        hi = self.current(vg + step, kappa * (vg + step) + vb_offset)
        lo = self.current(vg - step, kappa * (vg - step) + vb_offset)
        return 2 * step / np.log10(hi / lo)

    def depletion(self, psi):
        """Depletion charge and capacitance per area, holes included."""
        y = psi / self.phi_t
        root = np.sqrt(self.field_squared(y, 10.0))
        return (self.q_unit * root,
                -self.q_unit * np.expm1(-y) / (2 * self.phi_t * root))


def grid_sheet_charge(dev, doping, vgb, u, h=1e-8):
    """Electron sheet charge from a finite-difference Poisson solution."""
    x = h * np.arange(doping.size)
    deep = doping[-1]
    n_bulk = dev.n_i ** 2 / deep * np.exp(-u / dev.phi_t)
    psi = 0.6 * np.clip(1 - x / 55e-7, 0, None) ** 2
    cell = np.full(x.size, h)
    cell[0] = h / 2
    for _ in range(400):
        p = deep * np.exp(-psi / dev.phi_t)
        n = n_bulk * np.exp(psi / dev.phi_t)
        res = q * cell * (p - n - doping + n_bulk)
        res[1:-1] += eps_si / h * (psi[:-2] - 2 * psi[1:-1] + psi[2:])
        res[0] += c_ox * (vgb - dev.vfb - psi[0])
        res[0] += eps_si / h * (psi[1] - psi[0])
        res[-1] = -psi[-1]
        band = np.zeros((3, x.size))
        band[0, 1:] = eps_si / h
        band[2, :-1] = eps_si / h
        band[1] = -2 * eps_si / h - q * cell * (p + n) / dev.phi_t
        band[1, 0] += eps_si / h - c_ox
        band[1, -1], band[2, -2] = -1.0, 0.0
        step = solve_banded((1, 1), band, -res)
        size = np.max(np.abs(step))
        psi = psi + step / max(1.0, size / 0.05)
        if size < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    n = n_bulk * np.exp(psi / dev.phi_t)
    return q * np.sum(cell * (n - n_bulk))


dev = Device()
phi_t = dev.phi_t
ideal = phi_t * LN10
psi0 = dev.surface_potential(0.0, 10.0)
q_dep, c_d = dev.depletion(psi0)
n_factor = 1 + c_d / c_ox
eps_pref = phi_t * c_d / q_dep
Q0 = dev.sheet_charge(0.0, 0.0, electrons_in_poisson=False)
onset = 2 * dev.phi_f - psi0

# Ideal swing and absolute current law in weak inversion
swing_tied_0 = dev.swing(0.0)
assert abs(swing_tied_0 / ideal - 1) < 1e-4
for vg, vds in [(0.0, 0.5), (0.05, 0.02), (-0.05, 0.1)]:
    law = (MU_N * WIDTH / LENGTH * phi_t * Q0 * np.exp(vg / phi_t)
           * (1 - np.exp(-vds / phi_t)))
    assert abs(dev.current(vg, vg, vds) / law - 1) < 5e-4

# Partial tying; tolerance covers second order in phi_t/psi
swing_kappa = {}
for kappa in (0.0, 0.5, 0.9):
    swing_kappa[kappa] = dev.swing(0.0, kappa)
    law = ideal * n_factor / ((1 - kappa) * (1 - eps_pref) + n_factor * kappa)
    assert abs(swing_kappa[kappa] / law - 1) < 5e-3

# Slope identity beyond weak inversion
vg, step = 0.3, 2e-4
slope = (dev.current(vg + step, vg + step)
         - dev.current(vg - step, vg - step)) / (2 * step)
charge_difference = dev.sheet_charge(0, -vg) - dev.sheet_charge(0, V_DS - vg)
assert abs(slope / (MU_N * WIDTH / LENGTH * charge_difference) - 1) < 1e-4

# Lower bound on the swing and leading inversion-charge correction
swings = [dev.swing(v) for v in (0.0, 0.1, 0.2, 0.3, 0.4)]
assert all(s > ideal for s in swings) and np.all(np.diff(swings) > 0)
vg = 0.15
Qs, Qd = dev.sheet_charge(0, -vg), dev.sheet_charge(0, V_DS - vg)
excess_num = dev.swing(vg) / ideal - 1
excess_law = (Qs + Qd) / (2 * phi_t * (c_ox + c_d))
# neglected terms are of relative order phi_t*(c_ox+c_d)/(2*q_dep)
assert abs(excess_num / excess_law - 1) < 0.10

# Frozen surface field when tied, moving field when the body is grounded
def surface_field(vgb, u):
    y = dev.surface_potential(vgb, u) / phi_t
    return dev.q_unit / eps_si * np.sqrt(dev.field_squared(y, u))


field_0 = surface_field(0.0, 0.0)
field_tied = surface_field(0.0, -0.2)
field_grounded = surface_field(0.2, 0.0)
assert abs(field_tied / field_0 - 1) < 5e-3
assert field_grounded / field_0 - 1 > 0.05

# Interface traps: filled by channel electrons, or following the body
trapped = Device(d_it=D_IT)
c_it = q * D_IT
c_d_trap = trapped.depletion(trapped.surface_potential(0.0, 0.0))[1]
swing_trap = trapped.swing(0.0)
trap_law = c_it / (c_ox + c_d_trap)
assert abs((swing_trap / ideal - 1) / trap_law - 1) < 0.06
swing_trap_grounded = trapped.swing(0.0, 0.0)
swing_trap_body = Device(d_it=D_IT, traps_follow="body").swing(0.0)
assert abs(swing_trap_body / ideal - 1) < 1e-4

# Finite-difference Poisson: uniform, then retrograde doping
depth = 1e-8 * np.arange(2001)
uniform = np.full(depth.size, N_A)
grid_ratio = grid_sheet_charge(dev, uniform, 0, 0) / dev.sheet_charge(0, 0)
assert abs(grid_ratio - 1) < 0.01
retro = 1e17 + 4e17 * (1 - np.exp(-(depth / 30e-7) ** 2))
base = grid_sheet_charge(dev, retro, 0.0, 0.0)
tied_step = np.log10(base / grid_sheet_charge(dev, retro, 0.0, 0.1))
grounded_step = np.log10(base / grid_sheet_charge(dev, retro, -0.1, 0.0))
retro_tied, retro_grounded = 0.1 / tied_step, 0.1 / grounded_step
assert abs(retro_tied / ideal - 1) < 1e-3
assert retro_grounded / ideal > 1.05

# Sizes of neglected effects
w_dep = q_dep / (q * N_A)
t_neutral = T_SI - w_dep
n_body = dev.n_i ** 2 / N_A
r_body = WIDTH / LENGTH / (q * N_A * MU_P * t_neutral)
area = WIDTH * T_SI
v_bi = GAP / 2 + dev.phi_f


def body_current(v):
    """Pessimistic: every electron injected into the body is counted."""
    w_j = np.sqrt(2 * eps_si * (v_bi - v) / (q * N_A))
    recombination = q * dev.n_i * w_j / (2 * TAU) * np.exp(v / (2 * phi_t))
    diffusion = q * MU_N * phi_t * n_body / LENGTH * np.exp(v / phi_t)
    return area * (recombination + diffusion)


w_drain = np.sqrt(2 * eps_si * (v_bi + V_DS) / (q * N_A))
leak = area * q * dev.n_i * w_drain / (2 * TAU)
bipolar = q * n_body * t_neutral / Q0
v_ox = -dev.vfb - psi0
decay = np.sqrt(2 * 0.4 * const.m_e * (3.1 - v_ox / 2) * q) / const.hbar
tunnel = np.exp(-2 * decay * T_OX / 100)
Qs_02 = dev.sheet_charge(0.0, -0.2)
i_tunnel = WIDTH * LENGTH * Qs_02 * 1e13 * tunnel
n_surf = n_body * np.exp((dev.surface_potential(0, -0.2) + 0.2) / phi_t)
airy = ((const.hbar ** 2 / (2 * 0.92 * const.m_e)) ** (1 / 3)
        * (9 * np.pi / 8 * q * field_0 * 100) ** (2 / 3)) / q
scale = np.sqrt(eps_si / eps_ox * T_OX * w_dep)
hot = Device(358.0)

print(f"oxide {T_OX*1e7:.0f} nm, film {T_SI*1e7:.0f} nm, N_A {N_A:.1e} cm^-3")
print(f"L {LENGTH*1e4:.0f} um, W {WIDTH*1e4:.0f} um, V_DS {V_DS:.2f} V, T 300 K")
print(f"mobility electrons {MU_N:.0f}, holes {MU_P:.0f} cm2/Vs")
print(f"band gap {GAP:.2f} eV, n_i {dev.n_i:.1e} cm^-3, lifetime {TAU:.0e} s")
print(f"thermal voltage {phi_t*1e3:.3f} mV")
print(f"ideal swing phi_t ln10 = {ideal*1e3:.3f} mV/decade")
print(f"phi_F {dev.phi_f:.4f} V, flat-band voltage {dev.vfb:.4f} V")
print(f"frozen surface band bending psi0 {psi0:.4f} V")
print(f"onset of strong inversion, tied: 2phi_F-psi0 = {onset:.4f} V")
print(f"C_ox {c_ox*1e6:.4f} uF/cm2, C_d {c_d*1e6:.4f} uF/cm2")
print(f"n = 1+C_d/C_ox = {n_factor:.4f}, epsilon = {eps_pref:.4f}")
print(f"depletion charge {q_dep*1e6:.4f} uC/cm2, width {w_dep*1e7:.1f} nm")
print(f"Q0 {Q0:.4e} C/cm2")
for v in (0.0, 0.1, 0.2, 0.3):
    print(f"VG {v:.1f} V tied: ID {dev.current(v, v):.4e} A, "
          f"S {dev.swing(v)*1e3:.3f} mV/dec")
    print(f"VG {v:.1f} V grounded: ID {dev.current(v, 0.0):.4e} A, "
          f"S {dev.swing(v, 0.0)*1e3:.3f} mV/dec")
print(f"current gain of tying at 0.2 V: "
      f"{dev.current(0.2, 0.2)/dev.current(0.2, 0.0):.3f} times")
for kappa in (0.5, 0.9):
    print(f"S at VG=0, kappa {kappa}: {swing_kappa[kappa]*1e3:.3f} mV/dec")
print(f"S excess at 0.15 V: numeric {excess_num:.3e}, law {excess_law:.3e}")
print(f"surface field at VG=0: {field_0*1e-6:.4f} MV/cm")
print(f"field change to 0.2 V: tied {100*(field_tied/field_0-1):.3f} %, "
      f"grounded {100*(field_grounded/field_0-1):.2f} %")
print(f"retrograde doping S: tied {retro_tied*1e3:.3f}, "
      f"grounded {retro_grounded*1e3:.3f} mV/dec")
print(f"grid / quadrature sheet charge: {grid_ratio:.5f}")
print(f"traps {D_IT:.0e} /cm2/eV: C_it {c_it*1e6:.4f} uF/cm2")
print(f"S with electron-filled traps: tied {swing_trap*1e3:.3f}, "
      f"grounded {swing_trap_grounded*1e3:.3f} mV/dec")
print(f"trap law C_it/(C_ox+C_d) = {trap_law:.5f}")
print(f"S tied, traps following body: {swing_trap_body*1e3:.3f} mV/dec")
print(f"body resistance {r_body*1e-3:.1f} kohm")
for v in (0.2, 0.6, 0.8):
    print(f"body current at {v:.1f} V: {body_current(v):.2e} A, "
          f"ohmic drop {body_current(v)*r_body*1e3:.2e} mV")
print(f"drain leakage {leak:.2e} A, over ID(VG=0): "
      f"{leak/dev.current(0, 0):.2e}")
print(f"parasitic bipolar / channel current: {bipolar:.2e}")
print(f"oxide field {v_ox/T_OX*1e-6:.3f} MV/cm, "
      f"tunnel current at 0.2 V about {i_tunnel:.0e} A")
print(f"degeneracy correction at 0.2 V: {n_surf/(2**1.5*N_C):.1e}")
print(f"confinement level shift about {airy*1e3:.0f} meV")
print(f"short-channel length {scale*1e7:.1f} nm, "
      f"exp(-L/2 lambda) {np.exp(-LENGTH/(2*scale)):.1e}")
print(f"358 K: ideal {hot.phi_t*LN10*1e3:.3f}, tied at VG=0 "
      f"{hot.swing(0.0)*1e3:.3f} mV/dec")
print("all good")
```

Running it gives:

```
oxide 5 nm, film 150 nm, N_A 3.0e+17 cm^-3
L 1 um, W 10 um, V_DS 0.50 V, T 300 K
mobility electrons 400, holes 200 cm2/Vs
band gap 1.12 eV, n_i 1.0e+10 cm^-3, lifetime 1e-08 s
thermal voltage 25.852 mV
ideal swing phi_t ln10 = 59.526 mV/decade
phi_F 0.4451 V, flat-band voltage -1.0051 V
frozen surface band bending psi0 0.6454 V
onset of strong inversion, tied: 2phi_F-psi0 = 0.2448 V
C_ox 0.6906 uF/cm2, C_d 0.2005 uF/cm2
n = 1+C_d/C_ox = 1.2903, epsilon = 0.0209
depletion charge 0.2484 uC/cm2, width 51.7 nm
Q0 4.0969e-13 C/cm2
VG 0.0 V tied: ID 4.2364e-11 A, S 59.527 mV/dec
VG 0.0 V grounded: ID 4.2364e-11 A, S 78.520 mV/dec
VG 0.1 V tied: ID 2.0265e-09 A, S 59.552 mV/dec
VG 0.1 V grounded: ID 8.1432e-10 A, S 77.314 mV/dec
VG 0.2 V tied: ID 9.5115e-08 A, S 60.695 mV/dec
VG 0.2 V grounded: ID 1.6289e-08 A, S 76.544 mV/dec
VG 0.3 V tied: ID 2.8441e-06 A, S 84.525 mV/dec
VG 0.3 V grounded: ID 3.1840e-07 A, S 80.342 mV/dec
current gain of tying at 0.2 V: 5.839 times
S at VG=0, kappa 0.5: 67.717 mV/dec
S at VG=0, kappa 0.9: 61.003 mV/dec
S excess at 0.15 V: numeric 2.935e-03, law 2.926e-03
surface field at VG=0: 0.2398 MV/cm
field change to 0.2 V: tied 0.275 %, grounded 12.00 %
retrograde doping S: tied 59.527, grounded 80.600 mV/dec
grid / quadrature sheet charge: 1.00070
traps 1e+11 /cm2/eV: C_it 0.0160 uF/cm2
S with electron-filled traps: tied 60.573, grounded 79.985 mV/dec
trap law C_it/(C_ox+C_d) = 0.01797
S tied, traps following body: 59.527 mV/dec
body resistance 105.8 kohm
body current at 0.2 V: 3.39e-13 A, ohmic drop 3.59e-05 mV
body current at 0.6 V: 1.55e-09 A, ohmic drop 1.63e-01 mV
body current at 0.8 V: 2.30e-06 A, ohmic drop 2.43e+02 mV
drain leakage 9.68e-15 A, over ID(VG=0): 2.28e-04
parasitic bipolar / channel current: 1.28e-09
oxide field 0.719 MV/cm, tunnel current at 0.2 V about 8e-28 A
degeneracy correction at 0.2 V: 6.5e-04
confinement level shift about 67 meV
short-channel length 27.8 nm, exp(-L/2 lambda) 1.6e-08
358 K: ideal 71.035, tied at VG=0 71.045 mV/dec
all good
```
